# Does a thin insulator under a metal contact depin the Fermi level from the start, and how thick should it be?

I have Al on n-type Si and want to put a thin Si₃N₄ film between them to weaken Fermi-level pinning. The metal's wavefunction tails have to cross the film, so the gap states they induce in the Si should fade with thickness $t$. But the same film also separates the charges further, which should make each remaining state more effective. Which effect wins? Would the answer change if the interface states had a fixed density? And since electrons must tunnel through the film, is there a best thickness for the contact resistance?

---

## Answer

For fading gap states, the pinning factor is

$$S(t)=\frac{1}{1+q^2D_0e^{-2\kappa t}\left(\dfrac{t}{\varepsilon_I}+\dfrac{\delta}{\varepsilon_s}\right)} .$$

It tends to 1 for thick films, but it can dip first. With a fixed density of states it falls steadily instead. A best nonzero thickness for the resistance exists under a condition derived below.

### Premises

- $q>0$ is the elementary charge, $\varepsilon_I$ and $\varepsilon_s$ are absolute permittivities, and $t\ge 0$ is a continuous variable.
- The gap states form a sheet at depth $\delta$ inside the Si. Their density per area and energy, $D$, does not depend on energy, and they are filled up to the metal's Fermi level $E_F$.
- The wavefunction tails decay as $e^{-\kappa t}$ across the film. The density follows the squared amplitude, so $D(t)=D_0e^{-2\kappa t}$.
- The sheet is neutral when filled up to a level lying $\Phi_0$ below the conduction band edge $E_C$ at the sheet. $\Phi_0$ does not depend on $t$.
- The film holds no charge, and the doping is low enough for the depletion charge to be dropped from the charge balance.

The barrier $\Phi_B$ is $E_C-E_F$ at the sheet, $\Phi_M$ is the metal work function and $\chi$ the electron affinity of Si. All three are energies.

### Step 1: the barrier

The neutrality level lies $\Phi_B-\Phi_0$ above $E_F$. If this is positive, the states in between are empty and the sheet is positive:

$$Q=qD(\Phi_B-\Phi_0).$$

The metal surface carries $-Q$. By Gauss's law the displacement from metal to sheet is $-Q$, so the field is $-Q/\varepsilon_I$ in the film and $-Q/\varepsilon_s$ in the Si up to the sheet. The potential at the sheet therefore exceeds that at the metal by

$$V_d=Q\left(\frac{t}{\varepsilon_I}+\frac{\delta}{\varepsilon_s}\right).$$

This lowers the electron energy at the sheet by $qV_d$, hence

$$\Phi_B=\Phi_M-\chi-G(\Phi_B-\Phi_0),\qquad G=q^2D\left(\frac{t}{\varepsilon_I}+\frac{\delta}{\varepsilon_s}\right).$$

Solving for $\Phi_B$ gives

$$\Phi_B=S(\Phi_M-\chi)+(1-S)\Phi_0,\qquad S=\frac{\partial\Phi_B}{\partial\Phi_M}=\frac1{1+G}.$$

$S=1$ means no pinning, and $S=0$ means that the barrier stays at $\Phi_0$ whatever the metal. Inserting $D(t)$ gives the formula at the top.

### Step 2: the dip and the recovery

Define

$$a=\frac{\delta\varepsilon_I}{\varepsilon_s},\qquad x=2\kappa(t+a),\qquad \Gamma=\frac{q^2D_0}{2\kappa\varepsilon_I}e^{2\kappa a}.$$

Then $G=\Gamma xe^{-x}$, and differentiation gives

$$\frac{dS}{dx}=S(1-S)\left(1-\frac1x\right).$$

So $S$ falls for $x<1$ and rises for $x>1$. If $2\kappa a<1$, the minimum lies at the positive thickness

$$t_{\min}=\frac1{2\kappa}-\frac{\delta\varepsilon_I}{\varepsilon_s}.$$

If $2\kappa a\ge1$, $S$ rises from $t=0$ on. In both cases $xe^{-x}\to0$, so $S\to1$.

When there is a dip, $S$ regains its starting value at $t_r=x_r/(2\kappa)-a$, where $x_r>1$ solves $x_re^{-x_r}=2\kappa a\,e^{-2\kappa a}$. A film thinner than $t_r$ strengthens the pinning.

### Step 3: a fixed density of states

Put a constant $D_{it}$ in place of $D(t)$. Then $G=q^2D_{it}(t+a)/\varepsilon_I$ grows linearly, so $S$ falls steadily towards 0.

If both kinds of states sit in the same sheet with the same neutrality level, their densities add. The fixed part still makes $G$ grow without bound, so $S\to0$ at large $t$. The recovery to 1 thus requires $D_{it}=0$.

### Step 4: the contact resistance

Return to fading states and take $\Delta=\Phi_0-(\Phi_M-\chi)>0$, so that depinning lowers the barrier: $\Phi_B=\Phi_0-\Delta S$. Three more premises are needed:

- The sheet is the top of the barrier in the Si.
- Electrons cross it by thermionic emission with Boltzmann statistics.
- They pass the film with a probability proportional to $e^{-2\kappa t}$, with the same $\kappa$ as the gap states.

With $V$ the Fermi-level difference across the contact divided by $q$,

$$J=J_0\left(e^{qV/k_BT}-1\right),\qquad J_0\propto e^{-2\kappa t-\Phi_B/k_BT}.$$

Any bias dependence of $J_0$ multiplies a bracket that vanishes at $V=0$. The specific contact resistance is therefore

$$\rho_c=\left(\frac{dJ}{dV}\right)^{-1}_{V=0}=\frac{k_BT}{qJ_0}\propto e^{2\kappa t+\Phi_B/k_BT}.$$

Using $dS/dt=2\kappa\,dS/dx$,

$$\frac{d\ln\rho_c}{dt}=2\kappa\left[1-\frac{\Delta}{k_BT}P(x)\right],\qquad P=S(1-S)\left(1-\frac1x\right).$$

For $x\le1$, $P\le0$ and the resistance rises. For $x>1$, differentiate once more:

$$\frac{dP}{dx}=\frac{P}{x(x-1)}\left[1-(x-1)^2\,\frac{1-G}{1+G}\right].$$

Here $G$ decreases with $x$. While $G\ge1$, the bracket is positive. Once $G<1$, the subtracted product grows steadily from 0 to infinity and passes 1 once. So $P$ climbs from 0 to a single peak and returns to 0.

If the peak exceeds $k_BT/\Delta$, the equation

$$S(1-S)\left(1-\frac1x\right)=\frac{k_BT}{\Delta}$$

has two roots. The resistance falls between them and rises beyond the larger one, $x_2$. The candidate optimum is therefore

$$t_{\rm opt}=\frac{x_2}{2\kappa}-a,$$

provided this is positive. It must still beat the bare contact:

$$\ln\frac{\rho_c(t)}{\rho_c(0)}=2\kappa t-\frac{\Delta}{k_BT}\,[S(t)-S(0)]<0 .$$

Since $S(1-S)\le1/4$ and $1-1/x<1$, two roots require $\Delta>4k_BT$. For a fixed density and $\Delta>0$, the barrier and the tunnelling factor both grow with $t$, so $t=0$ is best.

### Numbers for Al / Si₃N₄ / n-Si

Two compiled values enter: the work function of Al(100), 4.31 eV (Tran 2019), and the static relative permittivity of Si, 11.7 (Ioffe Institute, 300 K). The temperature is 300 K. The rest are assumed model parameters:

| Assumed parameter | Value |
|---|---|
| Electron affinity $\chi$ | 4 eV |
| Neutrality level below $E_C$, $\Phi_0$ | 0.8 eV |
| $D_0$ | 5 × 10¹⁴ cm⁻² eV⁻¹ |
| Sheet depth $\delta$ | 0.3 nm |
| Relative permittivity of the film | 7 |
| Decay constant $\kappa$ | 2 nm⁻¹ |

These give $a$ = 0.179 nm and $2\kappa a$ = 0.718, which is below 1, so there is a dip. Also $\Delta$ = 0.490 eV, which exceeds $4k_BT$ = 0.103 eV. The larger root is $x_2$ = 6.38.

| Point | $t$ (nm) | $S$ | $\Phi_B$ (eV) | $\rho_c(t)/\rho_c(0)$ |
|---|---|---|---|---|
| Bare contact | 0 | 0.301 | 0.652 | 1 |
| Strongest pinning | 0.0705 | 0.291 | 0.657 | 1.61 |
| $S$ back at its start | 0.157 | 0.301 | 0.652 | 1.88 |
| Lowest resistance | 1.41 | 0.933 | 0.343 | 0.00181 |

If the density stayed fixed at $D_0$, the film of thickness $t_{\rm opt}$ would give $S$ = 0.0463, below the bare contact's value. With fading states, the model contact has its lowest resistance at **$t_{\rm opt}$ = 1.41 nm**, where $\rho_c$ is lower than without the film by a factor of 553.